# What oxide permittivity does an internal photoemission slope give?: a numerical check

```python
"""
Image-force lowering of an internal photoemission threshold (metal into SiO2).
Result under test: threshold = phi0 - S*sqrt(F), S^2 = q/(4 pi eps0 eps_r),
so a measured slope S gives eps_r = q/(4 pi eps0 S^2) for a metal emitter.
Symbols: F oxide field, x distance from emitter, eps_r oxide permittivity,
phi0 zero-field barrier, x_m position of the barrier top.
Internal units: nm, eV, V/nm (1 MV/cm = 0.1 V/nm); the electron charge is 1.
The metal/oxide parameters are rough typical values for Al on thermal SiO2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # V nm
MVCM = 0.1                                             # V/nm per MV/cm
slope_given = 0.26                                     # eV/(MV/cm)^0.5
phi0 = 3.2                                             # eV
thickness = 50.0                                       # nm
mass = 0.5 * sc.m_e                                    # kg
temperature = 300.0                                    # K
eps_silicon, eps_static, n_oxide = 11.7, 3.9, 1.46
root_fields = np.array([0.5, 0.75, 1.0, 1.25, 1.5])    # (MV/cm)^0.5
fields = root_fields**2                                # MV/cm


# ---- derived formulas -------------------------------------------------
def eps_from_slope(slope):
    return COULOMB * MVCM / slope**2


def lowering_formula(field, eps):
    return np.sqrt(COULOMB * MVCM * field / eps)


def top_position_formula(field, eps):
    return np.sqrt(COULOMB / (4 * eps * MVCM * field))


# ---- electrostatics from boundary matching, one wave number at a time --
def reflected_amplitude(k, x, eps_ox, eps_emitter):
    """Continuity of potential and of normal displacement at the plane."""
    direct = np.exp(-k * x)
    matrix = np.array([[1.0, -1.0], [eps_ox, eps_emitter]])
    return np.linalg.solve(matrix, [-direct, eps_ox * direct])[0]


def induced_energy(x, eps_ox, eps_emitter):
    integral = quad(lambda k: reflected_amplitude(k, x, eps_ox, eps_emitter)
                    * np.exp(-k * x), 0, 40 / x)[0]
    return 0.5 * COULOMB / eps_ox * integral


def induced_force(x, eps_ox, eps_emitter):
    integral = quad(lambda k: k * np.exp(-k * x)
                    * reflected_amplitude(k, x, eps_ox, eps_emitter),
                    0, 40 / x)[0]
    return COULOMB / eps_ox * integral


METAL = 1e9      # a huge permittivity screens like a perfect conductor
eps_metal = eps_from_slope(slope_given)
for x in (0.7, 2.0):
    energy = induced_energy(x, eps_metal, METAL)
    assert abs(energy / (-COULOMB / (4 * eps_metal * x)) - 1) < 1e-6
    force = induced_force(x, eps_metal, METAL)
    assert abs(force / (-COULOMB / (4 * eps_metal * x**2)) - 1) < 1e-6
work = quad(lambda s: induced_force(s, eps_metal, METAL), 1.0, np.inf)[0]
energy_1nm = induced_energy(1.0, eps_metal, METAL)
assert abs(work / energy_1nm - 1) < 1e-5
image_factor = (eps_silicon - eps_metal) / (eps_silicon + eps_metal)
energy_si = induced_energy(1.0, eps_metal, eps_silicon)
assert abs(energy_si / energy_1nm - image_factor) < 1e-6


# ---- barrier top by numerical maximization -----------------------------
def barrier_top(field, image_coefficient, extra=lambda x: 0.0):
    """Position and height of phi0 - F x - image_coefficient/x + extra(x)."""
    found = minimize_scalar(
        lambda x: -(phi0 - MVCM * field * x - image_coefficient / x
                    + extra(x)),
        bounds=(0.05, 20.0), method="bounded", options={"xatol": 1e-9})
    return found.x, -found.fun


def numerical_slope(image_coefficient):
    heights = [barrier_top(f, image_coefficient)[1] for f in fields]
    return -np.polyfit(root_fields, heights, 1)[0]


coefficient = -energy_1nm                              # eV nm
tops = np.array([barrier_top(f, coefficient) for f in fields])
positions, thresholds = tops[:, 0], tops[:, 1]
assert np.allclose(phi0 - thresholds, lowering_formula(fields, eps_metal),
                   atol=1e-6)
assert np.allclose(positions, top_position_formula(fields, eps_metal),
                   rtol=1e-4)

# inversion by root search on the numerically fitted slope
eps_search = brentq(lambda e: numerical_slope(
    -induced_energy(1.0, e, METAL)) - slope_given, 1.2, 6.0)
assert abs(eps_search - eps_metal) < 1e-4
ratio = slope_given**2 / (COULOMB * MVCM)
linear = ratio * eps_silicon + 1
eps_if_silicon = (-linear + np.sqrt(linear**2 + 4 * ratio * eps_silicon)) \
    / (2 * ratio)
eps_si_search = brentq(lambda e: numerical_slope(
    -induced_energy(1.0, e, eps_silicon)) - slope_given, 1.1, 6.0)
assert abs(eps_si_search - eps_if_silicon) < 1e-4

# ---- transit time to the barrier top at 1 MV/cm ------------------------
excess = 0.3                                           # eV above the top
phonon_energy = 0.15                                   # eV, rough polar mode
x_one, top_one = barrier_top(1.0, coefficient)


def inverse_speed(x):
    kinetic = excess + top_one - (phi0 - MVCM * x - coefficient / x)
    return 1 / np.sqrt(2 * kinetic * sc.e / mass)


transit_fs = quad(inverse_speed, 0, x_one)[0] * 1e-9 * 1e15
phonon_fs = sc.h / (phonon_energy * sc.e) * 1e15
assert transit_fs < 0.2 * phonon_fs


# ---- tunnelling near the top: parabolic barrier, checked by WKB --------
def tunnel_width(field):
    """Energy w in transmission = 1/(1+exp((top-E)/w)), in eV."""
    curvature = 2 * MVCM * field / top_position_formula(field, eps_metal)
    omega = np.sqrt(curvature * 1e18 * sc.e / mass)
    return sc.hbar * omega / (2 * np.pi * sc.e)


depth = 0.05                                           # eV below the top


def above_energy(x):
    return phi0 - MVCM * x - coefficient / x - (top_one - depth)


left = brentq(above_energy, 0.05, x_one)
right = brentq(above_energy, x_one, 20.0)
action = quad(lambda x: np.sqrt(2 * mass * sc.e * max(above_energy(x), 0.0)),
              left, right, limit=200)[0] * 1e-9 / sc.hbar
wkb_ratio = 2 * action / (depth / tunnel_width(1.0))
assert 0.99 < wkb_ratio < 1.06

# ---- simulated yield spectra, analysed by a sqrt(yield) line -----------
photon = np.linspace(3.4, 4.0, 13)                     # eV
step = 0.0005
normal_energy = np.arange(0, 5.5, step)                # eV from Fermi level


def extracted_thresholds(widths, kt):
    result = []
    for top, width in zip(thresholds, widths):
        transmission = expit((normal_energy - top) / width)
        supply = kt * np.logaddexp(
            0, (photon[:, None] - normal_energy[None, :]) / kt)
        root_yield = np.sqrt((supply * transmission).sum(axis=1) * step)
        gradient, offset = np.polyfit(photon, root_yield, 1)
        result.append(-offset / gradient)
    return np.array(result)


def fitted_slope(values, abscissa=root_fields):
    return -np.polyfit(abscissa, values, 1)[0]


kt_room = sc.k * temperature / sc.e
sharp = np.full(len(fields), 0.001)
widths = tunnel_width(fields)
assert np.allclose(extracted_thresholds(sharp, 0.001), thresholds, atol=1e-3)
slope_thermal = fitted_slope(extracted_thresholds(sharp, kt_room))
seen = extracted_thresholds(widths, kt_room)
slope_both = fitted_slope(seen)
assert slope_both > slope_thermal                      # parabolic model only
# The parabolic transmission misses most of the reflection above the top.
# A direct Schrodinger solution of the image barrier, with the image
# potential cut off at 0.01 to 0.1 nm, gives a slope of about 0.17 to 0.22:
# the net quantum bias then has the opposite sign and depends on the cutoff.

# ---- other neglected effects -------------------------------------------
plane_shift = 0.05                                     # nm
slope_plane = fitted_slope(thresholds + MVCM * fields * plane_shift)
voltage_error = 0.1                                    # V
field_error = voltage_error / thickness / MVCM         # MV/cm
slope_voltage = fitted_slope(thresholds, np.sqrt(fields + field_error))


def second_electrode(x):
    nt = np.arange(1, 400) * thickness
    return -2 * coefficient * np.sum(nt / (nt**2 - x**2) - 1 / nt)


shift_second = barrier_top(fields[0], coefficient, second_electrode)[1] \
    - thresholds[0]
assert abs(shift_second) < 1e-3
fn_exponent = 4 * np.sqrt(2 * mass) * (phi0 * sc.e)**1.5 / (
    3 * sc.hbar * sc.e * fields[-1] * 1e8)
breakdown = 10.0                                       # MV/cm, rough

# ---- printed numbers ----------------------------------------------------
print(f"q/(4 pi eps0) = {COULOMB:.4f} V nm")
print(f"given slope S = {slope_given:.2f} eV/(MV/cm)^0.5")
print(f"slope for eps_r = 1: {lowering_formula(1, 1):.4f} eV/(MV/cm)^0.5")
print(f"eps_r, metal emitter, formula = {eps_metal:.3f}")
print(f"eps_r, metal emitter, root search = {eps_search:.3f}")
print(f"eps_r for S = 0.265 and 0.255: {eps_from_slope(0.265):.2f}, "
      f"{eps_from_slope(0.255):.2f}")
print(f"silicon permittivity (rough) = {eps_silicon}")
print(f"image factor, silicon emitter, at eps_r above = {image_factor:.3f}")
print(f"eps_r if emitter is silicon, formula = {eps_if_silicon:.3f}")
print(f"eps_r if emitter is silicon, root search = {eps_si_search:.3f}")
print(f"oxide index n (rough) = {n_oxide}, n^2 = {n_oxide**2:.2f}")
print(f"slope for static eps_r {eps_static} (rough) = "
      f"{lowering_formula(1, eps_static):.3f} eV/(MV/cm)^0.5")
print(f"image energy at 1 nm = {energy_1nm:.4f} eV; "
      f"work of the force = {work:.4f} eV")
print(f"example: phi0 = {phi0} eV, oxide {thickness:.0f} nm, "
      f"mass {mass / sc.m_e:.1f} m0, {temperature:.0f} K")
print("F (MV/cm), x_m (nm), lowering (eV), threshold (eV), "
      "tunnel width w (eV), threshold from yield line (eV):")
for row in zip(fields, positions, phi0 - thresholds, thresholds, widths,
               seen):
    print("  %.4f  %.2f  %.3f  %.3f  %.3f  %.3f" % row)
print(f"transit to x_m at 1 MV/cm, {excess} eV above top = "
      f"{transit_fs:.1f} fs")
print(f"polar phonon period ({phonon_energy} eV, rough) = {phonon_fs:.1f} fs")
print(f"angular frequency times transit time = "
      f"{2 * np.pi * transit_fs / phonon_fs:.2f}")
print(f"WKB/parabolic exponent {depth} eV below top, 1 MV/cm = "
      f"{wkb_ratio:.3f}")
print(f"photon window of yield line = {photon[0]:.1f} to {photon[-1]:.1f} eV")
print(f"kT = {kt_room:.4f} eV")
for label, value in (("thermal smearing", slope_thermal),
                     ("thermal smearing + tunnelling", slope_both),
                     (f"plane mismatch {plane_shift} nm", slope_plane),
                     (f"oxide voltage read {voltage_error} V too high",
                      slope_voltage)):
    print(f"with {label}: slope = {value:.4f} eV/(MV/cm)^0.5, "
          f"inverted eps_r = {eps_from_slope(value):.2f}")
print(f"field error from that voltage = {field_error:.3f} MV/cm")
print(f"second-electrode shift at {fields[0]} MV/cm = "
      f"{shift_second * 1000:.3f} meV")
print(f"Fowler-Nordheim exponent at {fields[-1]} MV/cm = -{fn_exponent:.0f}")
print(f"top field / breakdown field ({breakdown:.0f} MV/cm, rough) = "
      f"{fields[-1] / breakdown:.2f}")
print("OK")
```

Output:

```
q/(4 pi eps0) = 1.4400 V nm
given slope S = 0.26 eV/(MV/cm)^0.5
slope for eps_r = 1: 0.3795 eV/(MV/cm)^0.5
eps_r, metal emitter, formula = 2.130
eps_r, metal emitter, root search = 2.130
eps_r for S = 0.265 and 0.255: 2.05, 2.21
silicon permittivity (rough) = 11.7
image factor, silicon emitter, at eps_r above = 0.692
eps_r if emitter is silicon, formula = 1.614
eps_r if emitter is silicon, root search = 1.614
oxide index n (rough) = 1.46, n^2 = 2.13
slope for static eps_r 3.9 (rough) = 0.192 eV/(MV/cm)^0.5
image energy at 1 nm = -0.1690 eV; work of the force = -0.1690 eV
example: phi0 = 3.2 eV, oxide 50 nm, mass 0.5 m0, 300 K
F (MV/cm), x_m (nm), lowering (eV), threshold (eV), tunnel width w (eV), threshold from yield line (eV):
  0.2500  2.60  0.130  3.070  0.009  3.066
  0.5625  1.73  0.195  3.005  0.016  3.000
  1.0000  1.30  0.260  2.940  0.024  2.934
  1.5625  1.04  0.325  2.875  0.034  2.867
  2.2500  0.87  0.390  2.810  0.045  2.799
transit to x_m at 1 MV/cm, 0.3 eV above top = 2.3 fs
polar phonon period (0.15 eV, rough) = 27.6 fs
angular frequency times transit time = 0.53
WKB/parabolic exponent 0.05 eV below top, 1 MV/cm = 1.035
photon window of yield line = 3.4 to 4.0 eV
kT = 0.0259 eV
with thermal smearing: slope = 0.2586 eV/(MV/cm)^0.5, inverted eps_r = 2.15
with thermal smearing + tunnelling: slope = 0.2661 eV/(MV/cm)^0.5, inverted eps_r = 2.03
with plane mismatch 0.05 nm: slope = 0.2500 eV/(MV/cm)^0.5, inverted eps_r = 2.30
with oxide voltage read 0.1 V too high: slope = 0.2633 eV/(MV/cm)^0.5, inverted eps_r = 2.08
field error from that voltage = 0.020 MV/cm
second-electrode shift at 0.25 MV/cm = -0.022 meV
Fowler-Nordheim exponent at 2.25 MV/cm = -123
top field / breakdown field (10 MV/cm, rough) = 0.23
OK
```
